**Hysteretic ferroelectric transistor stack with frozen trial memory**

The program solves Poisson's equation for a gate, ferroelectric, insulator and p-type semiconductor, where $V$ is gate voltage minus flat-band voltage, $E$ the ferroelectric field, $P$ its polarization and $\phi_s$ the semiconductor surface potential. Memory is held in play variables $y_r$ and committed only with an accepted bias and potential. The program asserts that these variables reproduce an explicit relay population and that the full grid agrees with an independent scalar equation at five bias points. It also asserts agreement from three Newton starts, a correct Jacobian, second-order grid convergence, and channel charges that match a quadrature. For a ramp to 3 V, the correct polarization is 1.963 µC/cm² with steps of 3, 0.5 and 0.1 V, while updating memory at Newton iterates gives 3.997, 2.570 and 2.116 µC/cm². Keeping the memory of a rejected trial gives the wrong sign of $P$ at 1.5 V, although the value at 3 V is recovered. The memory window is 1.20 V, below the asserted saturated bound of 1.45 V. A read pulse leaves the programmed polarization unchanged and shifts the erased one by 1.20 µC/cm².

## Numerical verification

```python
# Self-consistent ferroelectric transistor stack with hysteresis.
# Result under test: if the memory is frozen during each nonlinear Poisson solve
# and committed only on acceptance, every bias step has one solution and a
# monotone bias ramp gives a result independent of the step size.
# Stack: gate | ferroelectric | insulator | p-type semiconductor.
# V: gate voltage minus flat-band voltage; phi: potential, zero in the bulk.
# E: field toward the bulk; P: polarization toward the channel; D: displacement.
# memory: play variables y_r, one for each relay half-width r.
# Internal units are SI; printed units are given with each value.
import numpy as np
from scipy.constants import e as q, k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

NM, FIELD, CHARGE = 1e-9, 1e8, 1e-2      # nm, MV/cm, uC/cm^2 in SI
temperature = 300.0
V_th = k_B * temperature / q
t_f, t_i, depth = 10 * NM, 1 * NM, 500 * NM
eps_f, eps_i, eps_s = 25 * epsilon_0, 10 * epsilon_0, 12 * epsilon_0
P_s, delta = 4 * CHARGE, 0.5 * FIELD
n_plays = 50
r = (0.5 + (np.arange(n_plays) + 0.5) / n_plays) * FIELD
N_A, n_i = 1e23, 1e16                     # m^-3
p0 = N_A / 2 + np.sqrt(N_A**2 / 4 + n_i**2)
n0 = n_i**2 / p0
phi_F = V_th * np.log(N_A / n_i)
V_max = 3.0


def make_grid(cells):
    a = 0.05 * NM
    return a * np.expm1(np.log1p(depth / a) * np.arange(cells + 1) / cells)


GRID = make_grid(400)


def update(memory, E):
    return np.maximum(E - r, np.minimum(E + r, memory))


def polarization(E, memory):
    y = update(memory, E)
    t = np.tanh(y / delta)
    slope = P_s / delta * np.mean((1 - t**2) * (y != memory))
    return P_s * np.mean(t), slope


def ferro_field(phi):
    return (phi[0] - phi[1]) / t_f


def assemble(phi, memory, x):
    h = np.concatenate(([t_f, t_i], np.diff(x)))
    eps = np.full(len(h), eps_s)
    eps[:2] = eps_f, eps_i
    D = -eps * np.diff(phi) / h
    c = eps / h
    P, slope = polarization(ferro_field(phi), memory)
    D[0] += P
    c[0] += slope / t_f
    hs = h.copy()
    hs[:2] = 0
    w = 0.5 * (hs[:-1] + hs[1:])
    u = np.clip(phi[1:-1] / V_th, -300, 300)
    rho = q * (p0 * np.expm1(-u) - n0 * np.expm1(u))
    minus_drho = q / V_th * (p0 * np.exp(-u) + n0 * np.exp(u))
    R = D[1:] - D[:-1] - w * rho
    return R, c[1:] + c[:-1] + w * minus_drho, -c[1:-1], w


def solve(V, memory, start, x=GRID, careless=False):
    """Solve one bias; only the deliberately faulty mode alters memory."""
    phi = start.copy()
    phi[0], phi[-1] = V, 0.0
    for iteration in range(1, 301):
        if careless:
            memory = update(memory, ferro_field(phi))
        R, diag, off, _ = assemble(phi, memory, x)
        band = np.zeros((3, len(R)))
        band[0, 1:], band[1], band[2, :-1] = off, diag, off
        step = -solve_banded((1, 1), band, R)
        if np.max(np.abs(step)) < 1e-9:
            phi[1:-1] += step
            return phi, memory, iteration, True
        descent, factor = -(R @ step), 1.0
        while True:
            trial = phi.copy()
            trial[1:-1] += factor * step
            if assemble(trial, memory, x)[0] @ step <= 0.1 * descent:
                break
            factor /= 2
            if factor < 1e-9:
                return phi, memory, iteration, False
        phi = trial
    return phi, memory, 300, False


def state_P(state):
    return polarization(ferro_field(state[1]), state[2])[0]


def sweep(state, target, dV, dP_max=np.inf, careless=False):
    """Advance the bias; commit bias, potential and memory together."""
    V, phi, memory = state
    largest, accepted, rejected = dV, 0, 0
    while abs(target - V) > 1e-12:
        distance = target - V
        V_trial = target if abs(distance) <= dV else V + np.sign(distance) * dV
        new_phi, new_memory, _, ok = solve(V_trial, memory, phi,
                                           careless=careless)
        E = ferro_field(new_phi)
        dP = polarization(E, new_memory)[0] - state_P((V, phi, memory))
        if not ok or abs(dP) > dP_max:
            dV = abs(V_trial - V) / 2
            rejected += 1
            assert dV > 1e-6, "bias step became too small"
            continue
        V, phi, memory = V_trial, new_phi, update(new_memory, E)
        accepted += 1
        dV = min(1.5 * dV, largest)
    return (V, phi, memory), accepted, rejected


def surface_D(phi_s):
    u = phi_s / V_th
    U = q * V_th * (p0 * (np.expm1(-u) + u) + n0 * (np.expm1(u) - u))
    return np.sign(phi_s) * np.sqrt(2 * eps_s * max(U, 0.0))


def scalar_solve(V, memory):
    """Independent solution from the first integral of Poisson's equation."""
    def field(phi_s):
        return (V - phi_s - t_i * surface_D(phi_s) / eps_i) / t_f

    def mismatch(phi_s):
        E = field(phi_s)
        return eps_f * E + polarization(E, memory)[0] - surface_D(phi_s)
    phi_s = brentq(mismatch, -1.5, 1.8, xtol=1e-13)
    return phi_s, field(phi_s)


# Play variables against an explicit population of two-state relays.
rng = np.random.default_rng(4)
M = 400
centres = delta * np.arctanh((2 * np.arange(M) + 1) / M - 1)[None, :]
relays = np.where(centres < 0, 1, -1) * np.ones((n_plays, 1))
plays = np.zeros(n_plays)
relay_error = 0.0
for E in rng.uniform(-2.5, 2.5, 60) * FIELD:
    relays[E >= centres + r[:, None]] = 1
    relays[E <= centres - r[:, None]] = -1
    plays = update(plays, E)
    relay_error = max(relay_error, abs(np.mean(relays)
                                       - np.mean(np.tanh(plays / delta))))
assert relay_error < 2 / M

# Bias cycle on the full grid; the scalar road takes each leg in one step.
state = (0.0, np.zeros(len(GRID) + 2), np.zeros(n_plays))
scalar_memory = np.zeros(n_plays)
rows, saved, counts = [], [], []
phi_error = P_error = 0.0
for target in (V_max, -V_max, 0.0, V_max, 0.0):
    state, good, bad = sweep(state, target, 1.0, 0.25 * CHARGE)
    phi_s, E_s = scalar_solve(target, scalar_memory)
    P_scalar = polarization(E_s, scalar_memory)[0]
    scalar_memory = update(scalar_memory, E_s)
    phi_error = max(phi_error, abs(state[1][2] - phi_s))
    P_error = max(P_error, abs(state_P(state) - P_scalar))
    rows.append((target, state_P(state) / CHARGE,
                 ferro_field(state[1]) / FIELD, state[1][2],
                 surface_D(state[1][2]) / CHARGE))
    saved.append(state)
    counts.append((good, bad))
assert phi_error < 1e-3 and P_error < 5e-3 * CHARGE
assert sum(c[1] for c in counts) > 0
erased, programmed = saved[2], saved[4]

# Uniqueness, Jacobian and order of the grid error.
solutions = []
for level in (-0.8, 0.0, 1.2):
    answer, _, its, ok = solve(V_max, erased[2], np.full(len(GRID) + 2, level))
    assert ok
    solutions.append(answer)
start_spread = max(np.max(np.abs(s - solutions[0])) for s in solutions)
assert start_spread < 1e-7
base = solutions[0]
direction = np.zeros_like(base)
direction[1:-1] = rng.normal(size=len(base) - 2)
small = 1e-5
numeric = (assemble(base + small * direction, erased[2], GRID)[0]
           - assemble(base - small * direction, erased[2], GRID)[0]) / (2 * small)
_, diag, off, _ = assemble(base, erased[2], GRID)
v = direction[1:-1]
analytic = diag * v
analytic[:-1] += off * v[1:]
analytic[1:] += off * v[:-1]
# Check each row so that the weak ferroelectric row is not hidden.
row_scale = diag * np.max(np.abs(v))
assert np.max(np.abs(numeric - analytic) / row_scale) < 1e-5
reference = scalar_solve(V_max, erased[2])[0]
grid_errors = []
for cells in (100, 200):
    x = make_grid(cells)
    answer, _, _, ok = solve(V_max, erased[2], np.zeros(cells + 3), x)
    assert ok
    grid_errors.append(abs(answer[2] - reference))
grid_ratio = grid_errors[0] / grid_errors[1]
assert 3 < grid_ratio < 5

# Correct and faulty memory handling for the same programming ramp.
step_rows = []
for dV in (3.0, 0.5, 0.1):
    right = sweep(erased, V_max, dV)[0]
    wrong = sweep(erased, V_max, dV, careless=True)[0]
    step_rows.append((dV, state_P(right) / CHARGE, state_P(wrong) / CHARGE))
right_values = np.array([row[1] for row in step_rows])
faults = np.array([abs(row[2] - row[1]) for row in step_rows])
assert np.ptp(right_values) < 1e-6
assert faults[0] > 0.1 and faults[0] > faults[1] > faults[2] > 1e-4

half_right = sweep(erased, 1.5, 1.5)[0]
full_trial = sweep(erased, V_max, 3.0)[0]
half_leaky = sweep(full_trial, 1.5, 1.5)[0]
end_leaky = sweep(half_leaky, V_max, 1.5)[0]
assert abs(state_P(half_leaky) - state_P(half_right)) > 0.05 * CHARGE
assert abs(state_P(end_leaky) - state_P(full_trial)) < 1e-6 * CHARGE

# Thresholds, memory window and its saturated bound.
D_T = surface_D(2 * phi_F)


def threshold(memory):
    E = brentq(lambda f: eps_f * f + polarization(f, memory)[0] - D_T,
               -5 * FIELD, 5 * FIELD, xtol=1e-4)
    return 2 * phi_F + t_i * D_T / eps_i + t_f * E, E


VT_e, E_e = threshold(erased[2])
VT_p, E_p = threshold(programmed[2])
for initial, V_T in ((erased, VT_e), (programmed, VT_p)):
    assert V_T > 0
    at_threshold = sweep(initial, V_T, 0.1)[0]
    assert abs(at_threshold[1][2] - 2 * phi_F) < 1e-3
window = VT_e - VT_p
bound = (threshold(np.full(n_plays, -1e12))[0]
         - threshold(np.full(n_plays, 1e12))[0])
assert 0 < window < bound

# Channel charge and polarization shift caused by a read pulse.
V_read = 0.5 * (VT_e + VT_p)
read_rows = []
for name, initial in (("erased", erased), ("programmed", programmed)):
    reading = sweep(initial, V_read, 0.1)[0]
    phi = reading[1]
    w = assemble(phi, reading[2], GRID)[3]
    Q_n = q * n0 * np.sum(w * np.expm1(phi[1:-1] / V_th))
    Q_quad = quad(lambda p: q * n0 * np.expm1(p / V_th) * eps_s / surface_D(p),
                  1e-3, phi[2], epsabs=0, epsrel=1e-8, limit=200)[0]
    assert abs(Q_n / Q_quad - 1) < 5e-3
    back = sweep(reading, 0.0, 0.1)[0]
    shift = (state_P(back) - state_P(initial)) / CHARGE
    read_rows.append((name, phi[2], Q_n / CHARGE, shift))
assert read_rows[0][3] > 0.01
assert abs(read_rows[1][3]) < 1e-6

print(f"temperature {temperature:.0f} K; thermal voltage {V_th:.6f} V")
print(f"ferroelectric, insulator thickness {t_f/NM:.0f}, {t_i/NM:.0f} nm")
print(f"semiconductor depth {depth/NM:.0f} nm; grid cells {len(GRID)-1}")
print("relative permittivities f,i,s",
      *[f"{v/epsilon_0:.0f}" for v in (eps_f, eps_i, eps_s)])
print(f"saturation polarization {P_s/CHARGE:.1f} uC/cm^2")
print(f"relay-centre width delta {delta/FIELD:.2f} MV/cm")
print(f"half-widths {r[0]/FIELD:.2f} to {r[-1]/FIELD:.2f} MV/cm; {n_plays} plays")
print(f"acceptor, intrinsic density {N_A/1e6:.1e}, {n_i/1e6:.1e} cm^-3")
print(f"threshold surface potential {2*phi_F:.5f} V")
print(f"threshold displacement {D_T/CHARGE:.5f} uC/cm^2")
print("cycle: V(V), P(uC/cm^2), E(MV/cm), phi_s(V), D(uC/cm^2)")
for row in rows:
    print("  " + "  ".join(f"{value:.4f}" for value in row))
print("accepted/rejected steps per leg:",
      ", ".join(f"{a}/{b}" for a, b in counts))
print("first step limit 1 V; polarization change limit 0.25 uC/cm^2")
print(f"largest grid-scalar difference in phi_s {phi_error:.2e} V")
print(f"largest grid-scalar difference in P {P_error/CHARGE:.2e} uC/cm^2")
print(f"relay-play difference / P_s {relay_error:.2e} (dimensionless)")
print(f"spread from three Newton starts {start_spread:.2e} V")
print(f"phi_s errors, 100 and 200 cells {grid_errors[0]:.2e}, "
      f"{grid_errors[1]:.2e} V")
print(f"grid error ratio {grid_ratio:.3f} (dimensionless)")
print("ramp to 3 V: step(V), correct P, iterate-updated P (uC/cm^2)")
for row in step_rows:
    print(f"  {row[0]:.1f}  {row[1]:.6f}  {row[2]:.6f}")
print(f"P at 1.5 V, correct {state_P(half_right)/CHARGE:.5f} uC/cm^2")
print(f"P at 1.5 V, rejected memory kept {state_P(half_leaky)/CHARGE:.5f} uC/cm^2")
print(f"P at 3 V after that fault {state_P(end_leaky)/CHARGE:.5f} uC/cm^2")
print(f"threshold fields erased, programmed {E_e/FIELD:.5f}, "
      f"{E_p/FIELD:.5f} MV/cm")
print(f"threshold voltages erased, programmed {VT_e:.5f}, {VT_p:.5f} V")
print(f"memory window {window:.5f} V; saturated bound {bound:.5f} V")
print(f"read bias {V_read:.5f} V")
print("read: state, phi_s(V), electron charge(uC/cm^2), P shift(uC/cm^2)")
for row in read_rows:
    print(f"  {row[0]}  {row[1]:.5f}  {row[2]:.4e}  {row[3]:.3e}")
print(f"electron charge ratio {read_rows[1][2]/read_rows[0][2]:.3e} (dimensionless)")
print("tests ok")
```

Running it gives:

```
temperature 300 K; thermal voltage 0.025852 V
ferroelectric, insulator thickness 10, 1 nm
semiconductor depth 500 nm; grid cells 400
relative permittivities f,i,s 25 10 12
saturation polarization 4.0 uC/cm^2
relay-centre width delta 0.50 MV/cm
half-widths 0.51 to 1.49 MV/cm; 50 plays
acceptor, intrinsic density 1.0e+17, 1.0e+10 cm^-3
threshold surface potential 0.83337 V
threshold displacement 0.16844 uC/cm^2
cycle: V(V), P(uC/cm^2), E(MV/cm), phi_s(V), D(uC/cm^2)
  3.0000  2.0332  1.3376  1.0984  4.9936
  -3.0000  -3.5654  -1.8482  -0.2871  -7.6553
  0.0000  -2.7056  0.4141  -0.2120  -1.7889
  3.0000  1.9632  1.3444  1.0978  4.9386
  0.0000  1.2116  -0.4913  0.4773  0.1240
accepted/rejected steps per leg: 12/8, 33/20, 6/3, 28/19, 6/3
first step limit 1 V; polarization change limit 0.25 uC/cm^2
largest grid-scalar difference in phi_s 7.20e-06 V
largest grid-scalar difference in P 1.25e-05 uC/cm^2
relay-play difference / P_s 4.56e-04 (dimensionless)
spread from three Newton starts 2.22e-16 V
phi_s errors, 100 and 200 cells 7.33e-05, 1.83e-05 V
grid error ratio 3.996 (dimensionless)
ramp to 3 V: step(V), correct P, iterate-updated P (uC/cm^2)
  3.0  1.963174  3.996677
  0.5  1.963174  2.569694
  0.1  1.963174  2.116109
P at 1.5 V, correct -1.45636 uC/cm^2
P at 1.5 V, rejected memory kept 1.95329 uC/cm^2
P at 3 V after that fault 1.96317 uC/cm^2
threshold fields erased, programmed 0.73061, -0.47124 MV/cm
threshold voltages erased, programmed 1.58301, 0.38116 V
memory window 1.20185 V; saturated bound 1.44994 V
read bias 0.98208 V
read: state, phi_s(V), electron charge(uC/cm^2), P shift(uC/cm^2)
  erased  0.25285  9.4842e-13  1.201e+00
  programmed  1.00989  7.4255e-01  -6.939e-16
electron charge ratio 7.829e+11 (dimensionless)
tests ok
```
